\section*{Grid Dispersion and Wall Errors in a Deep-Well Resonance Energy}

\section{Result and conditions}

A particle of constant effective mass $m$ is placed on a nearest-neighbour grid of spacing $a$. Let $E$ be the continuum energy of a well level, measured from the well bottom. At fixed wave number the grid lowers this energy by
\begin{equation}
D=\frac{m a^2E^2}{6\hbar^2},
\label{D}
\end{equation}
so the leading dispersion shift is $-D$. This is the whole leading error if the walls hold the wave number fixed. Walls of finite height $V$ do not. For a well of width $L$ with step walls the leading error is
\begin{equation}
\delta E_\sigma=-D\,\frac{1+\sigma\,6\kappa/(k^2L)}{1+2/(\kappa L)},
\qquad
k^2=\frac{2mE}{\hbar^2},\quad \kappa^2=\frac{2m(V-E)}{\hbar^2}.
\label{total}
\end{equation}
Here $\sigma=+1$ if each step lies midway between two nodes, and $\sigma=-1$ if it lies on a node that carries the mean potential $V/2$. The mean over the two placements, at the same $a$ and $L$, is
\begin{equation}
\overline{\delta E}=-\frac{D}{1+2/(\kappa L)}=-D\left[1-\frac{2}{\kappa L}+\dots\right].
\label{mean}
\end{equation}
In a deep well, $\kappa L\gg1$, this mean tends to $-D$, with first correction $2/(\kappa L)$. The error of a single grid does not tend to $-D$: its wall term grows with the depth.

The assumptions are $ka\ll1$, $\kappa a\ll1$, the same mass in well and barriers, an integer $L/a$, and barriers thick enough that leakage hardly moves the level. The mean \eqref{mean} also requires the ratio \eqref{condition}, derived below, to be small.

\section{The dispersion shift}

With $t=\hbar^2/(2ma^2)$, the grid equation is
\begin{equation}
t\,(2\psi_j-\psi_{j+1}-\psi_{j-1})+V_j\psi_j=E\psi_j .
\label{grid}
\end{equation}
In the well $V_j=0$. A wave $\psi_j=e^{ikaj}$ has $\psi_{j+1}+\psi_{j-1}=2\cos(ka)\,\psi_j$, so its grid energy is $E_a=2t(1-\cos ka)$. Since $2t=\hbar^2/(ma^2)$ and $1-\cos x=x^2/2-x^4/24+x^6/720-\dots$,
\begin{equation}
E_a=\frac{\hbar^2k^2}{2m}-\frac{\hbar^2a^2k^4}{24m}+\frac{\hbar^2a^4k^6}{720m}-\dots
\end{equation}
The first term is the continuum energy $E$. Inserting $k^4=4m^2E^2/\hbar^4$ and $k^6=8m^3E^3/\hbar^6$ gives
\begin{equation}
E_a=E-\frac{ma^2E^2}{6\hbar^2}+\frac{m^2a^4E^3}{90\hbar^4}-\dots
\label{expansion}
\end{equation}
The third term is smaller than the second by the factor $ma^2E/(15\hbar^2)$.

The energy in \eqref{D} enters through $k$, the wave number inside the well. It is therefore the local kinetic energy, counted from the well bottom. The band edge of the contact is the wrong zero if it differs from the well bottom.

Hard walls on nodes at $x=0$ and $x=L$ require $\psi=0$ there. The solutions are $\sin(n\pi x/L)$ on the grid as in the continuum, so $k=n\pi/L$ in both cases and \eqref{expansion} is the full error. For $m=0.067\,m_e$, $L=6$ nm and $a=0.25$ nm the lowest level is 155.9 meV. Diagonalizing the grid Hamiltonian gives a shift of $-0.2225$ meV, and $-D$ is $-0.2226$ meV.

\section{Matching at a step wall}

Let the well occupy $0<x<L$, with potential $V$ outside. At a given energy $E$, let $k_a$ and $\kappa_a$ be the wave number and decay constant on the grid, while $k$ and $\kappa$ keep their continuum meaning from \eqref{total}. In the well $E=2t(1-\cos k_aa)=4t\sin^2(k_aa/2)$, and also $E=ta^2k^2$. In the barrier $V-E=2t(\cosh\kappa_aa-1)=4t\sinh^2(\kappa_aa/2)$, and also $V-E=ta^2\kappa^2$. Hence
\begin{equation}
\sin\frac{k_aa}{2}=\frac{ka}{2}\equiv u,\qquad
\sinh\frac{\kappa_aa}{2}=\frac{\kappa a}{2}\equiv s .
\label{us}
\end{equation}

By symmetry the states are even or odd about the centre. Take an even state, with $w(x)=\cos[k_a(x-L/2)]$ in the well and $v(x)\propto e^{-\kappa_ax}$ in the right barrier, and write $\theta=k_aL/2$.

\subsection{Step midway between nodes}

The last well node is at $L-a/2$ and the first barrier node at $L+a/2$. The grid equation at the last well node has zero potential, so the value it needs at $L+a/2$ is the continuation of $w$. The equation at the first barrier node likewise requires the value at $L-a/2$ to be the continuation of $v$. Thus $w$ and $v$ agree at both points, and their ratios are equal:
\begin{equation}
\frac{\cos(\theta+k_aa/2)}{\cos(\theta-k_aa/2)}
=\frac{1-\tan\theta\tan(k_aa/2)}{1+\tan\theta\tan(k_aa/2)}=e^{-\kappa_aa}.
\end{equation}
Solving for the product of tangents,
\begin{equation}
\tan\theta\,\tan\frac{k_aa}{2}=\frac{1-e^{-\kappa_aa}}{1+e^{-\kappa_aa}}=\tanh\frac{\kappa_aa}{2}.
\end{equation}
Therefore $\tan\theta=R_+$, where by \eqref{us}
\begin{equation}
R_+=\frac{\tanh(\kappa_aa/2)}{\tan(k_aa/2)}
=\frac{s/\sqrt{1+s^2}}{u/\sqrt{1-u^2}}
=\frac{\kappa}{k}\sqrt{\frac{1-u^2}{1+s^2}} .
\label{Rplus}
\end{equation}

\subsection{Step on a node}

Now a node sits at $x=L$ with potential $V/2$, and $w(L)=v(L)=\psi(L)$. The equation at this node is
\begin{equation}
t\,[2\psi(L)-w(L-a)-v(L+a)]+\tfrac12V\psi(L)=E\psi(L).
\label{nodeeq}
\end{equation}
The continued functions satisfy their own equations at $L$, namely
\begin{align}
t\,[2\psi(L)-w(L-a)-w(L+a)]&=E\psi(L),\\
t\,[2\psi(L)-v(L-a)-v(L+a)]+V\psi(L)&=E\psi(L).
\end{align}
Half the sum of these two has the same $\psi(L)$ terms as \eqref{nodeeq}. Subtracting it from \eqref{nodeeq} leaves
\begin{equation}
w(L+a)-w(L-a)=v(L+a)-v(L-a),
\end{equation}
which says that the central differences match. Division by $\psi(L)$ gives $-2\tan\theta\sin k_aa=-2\sinh\kappa_aa$, so $\tan\theta=R_-$ with
\begin{equation}
R_-=\frac{\sinh\kappa_aa}{\sin k_aa}
=\frac{2s\sqrt{1+s^2}}{2u\sqrt{1-u^2}}
=\frac{\kappa}{k}\sqrt{\frac{1+s^2}{1-u^2}} .
\label{Rminus}
\end{equation}

For odd states $w$ is a sine, and the same steps give $-\cot\theta=R_\sigma$, that is $\tan(\theta-\pi/2)=R_\sigma$. Both parities are contained in
\begin{equation}
k_aL-2\arctan R_\sigma-(n-1)\pi=0,\qquad n=1,2,\dots
\label{phase}
\end{equation}

\section{The leading error}

The two ratios deviate from $\kappa/k$ by reciprocal factors. To order $a^2$,
\begin{equation}
R_\sigma=\frac{\kappa}{k}\left[1-\sigma\frac{u^2+s^2}{2}\right]
=\frac{\kappa}{k}\left[1-\sigma\frac{(k^2+\kappa^2)a^2}{8}\right].
\end{equation}
Because $d\arctan R=dR/(1+R^2)$ and $1+\kappa^2/k^2=(k^2+\kappa^2)/k^2$,
\begin{equation}
2\arctan R_\sigma=2\arctan\frac{\kappa}{k}-\sigma\,\frac{2\kappa}{k}\,\frac{k^2}{k^2+\kappa^2}\,\frac{(k^2+\kappa^2)a^2}{8}
=2\arctan\frac{\kappa}{k}-\sigma\frac{\kappa ka^2}{4}.
\end{equation}
Equation \eqref{us} also gives $k_a=(2/a)\arcsin(ka/2)=k+k^3a^2/24+\dots$. The phase condition becomes
\begin{equation}
F_0(k)+\frac{k^3a^2L}{24}+\sigma\frac{\kappa ka^2}{4}=0,\qquad
F_0=kL-2\arctan\frac{\kappa}{k}-(n-1)\pi .
\label{perturbed}
\end{equation}

The continuum level satisfies $F_0=0$. For the derivative, note that $k^2+\kappa^2=2mV/\hbar^2\equiv K^2$ is fixed. With $\varphi=\arctan(\kappa/k)$ we have $\cos\varphi=k/K$ and $\sin\varphi=\kappa/K$. Differentiating the cosine gives $-\sin\varphi\,d\varphi=dk/K$, so $d\varphi/dk=-1/\kappa$ and $F_0'=L+2/\kappa$. The root therefore moves by
\begin{equation}
\delta k=-a^2\,\frac{k^3L/24+\sigma\kappa k/4}{L+2/\kappa}.
\end{equation}
With $\delta E=(\hbar^2k/m)\,\delta k$,
\begin{equation}
\delta E_\sigma=-\frac{\hbar^2a^2k^4}{24m}\,\frac{L+6\sigma\kappa/k^2}{L+2/\kappa}.
\end{equation}
The prefactor is $D$, and dividing numerator and denominator by $L$ gives \eqref{total}.

The length $L+2/\kappa$ is the well plus one decay length of the amplitude on each side. It dilutes the dispersion shift, because a level in a softer box responds less to a given phase error. The term with $\sigma$ is the phase error of the discretized wall. It lowers the level for a midway step and raises it for a step on a node.

\section{Limits and the range of the estimate}

For the lowest level of a deep well $kL\to\pi$, so the wall term is $6\kappa/(k^2L)\to6\kappa L/\pi^2$, which is large. Averaging the two placements removes it at order $a^2$. What survives at order $a^4$ sets a condition on the spacing.

Write $R_\sigma=(\kappa/k)e^{-\sigma\ell}$, with $\ell\simeq\kappa^2a^2/8$ for $\kappa\gg k$. The second derivative of $\arctan R$ with respect to $\ln R$ is $R(1-R^2)/(1+R^2)^2\simeq-k/\kappa$. The term $-2\arctan R_\sigma$ in \eqref{phase} then contributes $+\ell^2k/\kappa=\kappa^3ka^4/64$ for both signs of $\sigma$. Relative to the dispersion term $k^3a^2L/24$ this is
\begin{equation}
\frac{3\kappa^3a^2}{8k^2L}.
\label{condition}
\end{equation}
The terms of second order in $\delta k$ are smaller. The wall part of $\delta k$ is about $-\sigma\kappa ka^2/(4L)$. Its product with the derivative $\sigma\kappa a^2/4$ of the wall phase is $-\kappa^2ka^4/(16L)$, smaller in size than $\kappa^3ka^4/64$ by the factor $4/(\kappa L)$. The term $\hbar^2(\delta k)^2/(2m)$ in the energy is smaller than the energy shift from $\kappa^3ka^4/64$ by the factor $2/(\kappa L)$. The ratio \eqref{condition} must be small for \eqref{mean} to hold, so a deeper well needs a finer grid.

As a case, take $V=100$ eV, $L=6$ nm, $m=0.067\,m_e$ and $a=0.005$ nm. These values probe the limit and describe no material. The grid error divided by $-D$ is 50.5 for midway steps and $-48.5$ for steps on nodes, with mean 0.988. Here $\kappa\simeq13.25$ nm$^{-1}$ and $k\simeq0.51$ nm$^{-1}$, so \eqref{mean} gives about 0.975. The ratio \eqref{condition} is about 0.014, which raises this to 0.989. The two smaller terms above and the factor $1/(1+2/(\kappa L))$ reduce this correction by about a tenth, which gives 0.988.

The opposite order of limits, $V\to\infty$ at fixed $a$, leaves the range of \eqref{total} because $\kappa a$ is no longer small. For a midway step $\tanh(\kappa_aa/2)\to1$, so $R_+\to\cot(k_aa/2)$ and $\arctan R_+\to\pi/2-k_aa/2$. Equation \eqref{phase} becomes $k_a(L+a)=n\pi$. The grid then acts as a hard box of width $L+a$, with a relative energy error of about $-2a/L$, first order in $a$. For a step on a node $R_-\to\infty$ and $k_aL=n\pi$, which is the hard box of width $L$, with error $-D$ at leading order.

\section{From the closed well to the resonance}

With barriers of finite thickness $b$ the level becomes a transmission resonance. The barrier solution then contains a growing part, whose amplitude at the well wall is of relative order $e^{-2\kappa b}$. It changes the matching ratio, and hence the position of the level, by that relative order. The grid changes this small displacement by a term of order $a^2e^{-2\kappa b}$, with a coefficient that grows about in proportion to $b$, because by \eqref{us} the grid lowers the exponent $2\kappa b$ by about $\kappa^3a^2b/12$. The estimate \eqref{total} therefore carries over to the peak when $e^{-2\kappa b}\ll1$, provided that grid peak and continuum peak are compared in the same structure.

\section{Example: a double-barrier diode}

Take $m=0.067\,m_e$, for which $\hbar^2/(2m)=0.5687$ eV\,nm$^2$, with $V=1.0$ eV, $L=6$ nm and $b=3$ nm. The contact band edge lies 0.05 eV above the well bottom. Continuum wave matching puts the transmission peak at $E=98.84$ meV, which is 48.84 meV above the contact edge, with a full width at half maximum of 0.035 meV. The closed well has its level at 98.87 meV.

For $a=0.25$ nm, using $m/\hbar^2=1/(2\times0.5687)$ eV$^{-1}$\,nm$^{-2}$,
\begin{equation}
D=\frac{(0.25)^2(0.09884)^2}{12\times0.5687}\ \mathrm{eV}=0.0895\ \mathrm{meV}.
\end{equation}
With $k=0.4169$ nm$^{-1}$ and $\kappa=1.259$ nm$^{-1}$, the wall term is $6\kappa/(k^2L)=7.24$ and $1/(1+2/(\kappa L))=0.791$. Hence
\begin{align}
\delta E_+&=-0.0895\times8.24\times0.791=-0.583\ \mathrm{meV},\\
\delta E_-&=+0.0895\times6.24\times0.791=+0.442\ \mathrm{meV}.
\end{align}
The peaks computed on the grid are displaced by $-0.579$ and $+0.433$ meV. Their mean is $-0.073$ meV, against $-0.071$ meV from \eqref{mean}. At $a=0.125$ nm the displacements are $-0.1457$ and $+0.1097$ meV, about a quarter of the former, as a law in $a^2$ requires. Their mean is $-0.0180$ meV, against a predicted $-0.0177$ meV. Counting $E$ from the contact edge would reduce $D$ by $(98.84/48.84)^2=4.1$ and spoil this agreement.

The choice of spacing must rest on the total error. To hold the error to 0.1 meV, $D$ alone would allow $a=0.26$ nm, whereas the midway grid needs $a=0.10$ nm. For the second level of the closed well, at 385.9 meV, $k^2=0.679$ nm$^{-2}$ and $\kappa=1.04$ nm$^{-1}$, so the wall term falls to about 1.5. By \eqref{total} the error is then about $-1.9D$ for midway steps and $+0.4D$ for steps on nodes, so $D$ alone gives the order of magnitude but not always the sign.

\section{The model beside a real device}

The parameters are rough values for a diode with GaAs contacts, AlAs barriers and an InGaAs well; 3 nm is thick for barriers meant to carry a high current. With the other parameters fixed, a constant barrier mass of $0.15\,m_e$ shifts the closed-well level by $-15.7$ meV, the largest of the level shifts estimated here. This is the mass at the barrier's band edge, about 0.9 eV above the level. A two-band dispersion with an assumed barrier gap of 3.0 eV lowers the mass at the level to about $0.10\,m_e$, and the shift is then $-8.5$ meV if this lower mass is used both in the decay constant and in the matching at the walls. The wall term in \eqref{total} would then have to be derived again with unequal masses. Band nonparabolicity in the well, for an assumed gap of 1.35 eV, shifts the level by $-3.5$ meV if the energy-dependent mass also enters the matching at the walls, and by $-5.5$ meV if the band-edge mass is kept there. At fixed $k$ the grid imitates such a nonparabolicity with coefficient $ma^2/(6\hbar^2)=0.0092$ eV$^{-1}$ at $a=0.25$ nm, against 0.64 eV$^{-1}$ for the band. A well made wider by 0.283 nm, roughly one monolayer, gives $-7.0$ meV. A field of 100 kV/cm gives a Stark shift of $-0.67$ meV, measured from the potential at the well centre; the much larger movement of that potential against the contact is not counted here. A uniform well charge of $10^{11}$ cm$^{-2}$ changes the potential energy by about 1 meV between the centre and the edges of the well. A scattering time of 0.1 ps corresponds to $\hbar/\tau=6.6$ meV, far above the coherent width.

The filling of the contacts and the other valleys of the barrier affect the current but do not enter \eqref{total}. At 300 K, $k_BT=25.9$ meV. A contact doped to $10^{18}$ cm$^{-3}$ has a zero-temperature Fermi energy of 54 meV above the contact edge, which lies above the resonance at 48.84 meV from the same edge. At 300 K the chemical potential of this contact, for a parabolic band, falls to about 42 meV, below the resonance of the equal-mass model. The barrier-mass shifts given above put the level at about 40 meV or 33 meV above the contact edge, below this chemical potential, so the order of the two depends on the barrier model. With the constant barrier mass of $0.15\,m_e$ and the level kept at 98.84 meV, the decay factor $e^{-2\kappa b}$ through the $\Gamma$ valley is $1.2\times10^{-5}$. Through the X valley whose long axis lies along the growth direction, taken as [001], with edge 0.24 eV above the well bottom and longitudinal mass $1.1\,m_e$, it is $5.5\times10^{-6}$. The other X valleys have a lighter mass along this direction and decay more slowly, but an ideal interface does not couple them to $\Gamma$ at zero in-plane wave vector. The two factors given differ by about 2, but their ratio depends on the barrier model. With the two-band barrier mass and the level it gives, they become about $8\times10^{-5}$ and $4\times10^{-6}$, a ratio of about 20. Decay factors alone do not fix the share of the X valley in the width, which also depends on the coupling between valleys.

For these numbers a grid error of a few tenths of a meV is small beside the errors of the model. It still matters when two calculations of the same model are compared, since at $a=0.25$ nm the midway grid displaces the peak by about 17 times its coherent width. The numerical output lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
effective mass: 0.067 m_e
hbar^2/(2m): 0.5687 eV nm^2
barrier top above well bottom V: 1 eV
contact edge above well bottom U: 0.05 eV
well width L: 6 nm
barrier thickness b: 3 nm
hard-wall level: 155.9 meV
hard-wall grid shift, a=0.25 nm: -0.2225 meV
hard-wall estimate -D, a=0.25 nm: -0.2226 meV
closed-well level 1: 98.8718 meV
closed-well level 2: 385.89 meV
resonance (continuum peak): 98.8367 meV
resonance above contact edge: 48.84 meV
resonance full width at half maximum: 0.0346 meV
k: 0.4169 1/nm
kappa: 1.259 1/nm
kappa L: 7.553 (no unit)
wall term 6 kappa/(k^2 L): 7.243 (no unit)
mean factor 1/(1+2/(kappa L)): 0.7906 (no unit)
a=0.5 nm, estimate -D: -0.3579 meV
  peak error midway, on node, mean: -2.2528, 1.6497, -0.3016 meV
  formula midway, on node: -2.3324, 1.7665 meV
a=0.25 nm, estimate -D: -0.0895 meV
  peak error midway, on node, mean: -0.5789, 0.4333, -0.0728 meV
  formula midway, on node: -0.5831, 0.4416 meV
a=0.125 nm, estimate -D: -0.0224 meV
  peak error midway, on node, mean: -0.1457, 0.1097, -0.0180 meV
  formula midway, on node: -0.1458, 0.1104 meV
target error: 0.1 meV
spacing for target from D alone: 0.264 nm
spacing for target from total, midway: 0.104 nm
V=100 eV: error/(-D) midway: 50.5 (no unit)
V=100 eV: error/(-D) on node: -48.5 (no unit)
V=100 eV: mean error/(-D): 0.988 (no unit)
grid nonparabolicity, a=0.25 nm: 0.00916 1/eV
band nonparabolicity (gap 1.35 eV): 0.645 1/eV
shift by band nonparabolicity: -3.54 meV
shift by barrier mass 0.15 m_e: -15.7 meV
shift by 0.283 nm wider well: -6.98 meV
Stark shift at 100 kV/cm: -0.671 meV
well charge 1e+11 cm^-2, eps_r 12.9: 1.1 meV
hbar/tau for tau=0.1 ps: 6.6 meV
kT at 300 K: 25.9 meV
contact Fermi energy (T=0), 1e+18 cm^-3: 54.4 meV
Gamma barrier decay exp(-2 kappa b), barrier mass: 1.2e-05 (no unit)
X decay, edge 0.24 eV, mass 1.1 m_e: 5.5e-06 (no unit)
\end{verbatim}
